# Depletion width in Ga2O3 beneath heavily doped p-type NiO

## The problem

A film of heavily doped p-type NiO lies on a thick layer of n-type Ga2O3. The Ga2O3 contains \(N_D=10^{16}\ \mathrm{cm^{-3}}\) donors, spread uniformly, and its relative permittivity is 10. The total band bending across the junction is 100 V.

1. How far does the depleted region reach into the Ga2O3?
2. What is the largest electric field there?
3. Are the two answers reasonable for a power diode of this kind?

"Band bending of 100 V" means that the electrostatic potential changes by \(V=100\) V across the junction, so that the energy of an electron at the band edge changes by 100 eV. The abrupt steps of the band edges where the two materials meet are not part of \(V\).

Assume that the junction is planar and abrupt, that the donors in the depleted region are all ionized, and that there are no deep traps and no fixed charge at the interface. The Ga2O3 layer is thicker than the depleted region.

## Hints

**Hint 1.** Take the Ga2O3 as emptied of electrons up to a sharp edge at distance \(W\) from the interface, and as neutral beyond it. What is the charge density on each side of that edge?

**Hint 2.** The field vanishes in the neutral material. Start there and use Gauss's law to work back to the interface. What shape has the graph of field against distance?

**Hint 3.** The potential drop is the area under that graph.

**Hint 4.** The NiO must hold as much negative charge as the Ga2O3 holds positive charge. If its acceptors are very dense, how thick a layer of NiO is needed, and what does that imply for its share of the 100 V?

**Hint 5.** With \(N_D\) in \(\mathrm{cm^{-3}}\), use the permittivity in F/cm. The width then comes out in centimetres.

## Full solution

### Charge and field

Let \(x\) run from the interface, \(x=0\), into the Ga2O3. Let \(q\) be the positive elementary charge and \(\varepsilon=\varepsilon_r\varepsilon_0\) the permittivity of the Ga2O3. Each ionized donor carries the charge \(+q\). Where the electrons are gone nothing compensates it, so the charge density is

\[
\rho(x)=\begin{cases}+qN_D, & 0<x<W,\\ 0, & x>W.\end{cases}
\]

The balancing negative charge sits on acceptors in the NiO, at \(x<0\). The electric field points from positive to negative charge, hence towards the NiO, and its component along \(x\) is negative. Write it as \(E_x=-F\), where \(F\) is the magnitude. Gauss's law in one dimension is \(dE_x/dx=\rho/\varepsilon\), which becomes

\[
\frac{dF}{dx}=-\frac{qN_D}{\varepsilon}\qquad(0<x<W).
\]

The slope is constant. Integrating from \(x\) to \(W\), with \(F(W)=0\), gives

\[
0-F(x)=-\frac{qN_D}{\varepsilon}(W-x),
\qquad
F(x)=\frac{qN_D}{\varepsilon}(W-x).
\]

The graph of \(F\) is a triangle. Its highest point is at the interface:

\[
F_{\max}=F(0)=\frac{qN_DW}{\varepsilon}.
\]

### Potential and width

Let \(\psi(x)\) be the potential of the neutral bulk minus the potential at \(x\). It is the part of the drop that remains between \(x\) and the bulk, and it equals the area under the field graph from \(x\) to \(W\):

\[
\psi(x)=\int_x^W F(x')\,dx'
=\frac{qN_D}{\varepsilon}\int_x^W (W-x')\,dx'
=\frac{qN_D}{2\varepsilon}(W-x)^2 .
\]

The factor \(1/2\) is that of the area of a triangle. An electron has charge \(-q\), so its energy at \(x\) lies higher than in the bulk by \(q\psi(x)\): the bands bend upward towards the NiO, and this barrier keeps the electrons away from the interface.

"One-sided" means that practically all of the drop lies in the Ga2O3, so that \(\psi(0)=V\). Variation 1 examines this. Then

\[
V=\frac{qN_DW^2}{2\varepsilon}.
\]

Multiplying by \(2\varepsilon/(qN_D)\) and taking the positive root, since \(W\) is a length, gives

\[
W=\sqrt{\frac{2\varepsilon V}{qN_D}} .
\]

Two further relations follow. The triangle has area \(V=F_{\max}W/2\), so

\[
F_{\max}=\frac{2V}{W}.
\]

Dividing \(\psi(x)\) by \(\psi(0)=V\) gives

\[
\psi(x)=V\left(1-\frac{x}{W}\right)^2 .
\]

Halfway through the layer a quarter of the drop remains. The half next to the NiO therefore carries three quarters of the voltage.

### Numbers

The permittivity is

\[
\varepsilon=10\times8.8542\times10^{-14}\ \mathrm{F/cm}
=8.8542\times10^{-13}\ \mathrm{F/cm}.
\]

Because a farad times a volt is a coulomb, the numerator and denominator under the root are

\[
2\varepsilon V=2\times8.8542\times10^{-13}\times100
=1.7708\times10^{-10}\ \mathrm{C/cm},
\]

\[
qN_D=1.6022\times10^{-19}\times10^{16}
=1.6022\times10^{-3}\ \mathrm{C/cm^3}.
\]

Their quotient is an area, as it should be:

\[
W^2=\frac{1.7708\times10^{-10}}{1.6022\times10^{-3}}
=1.105\times10^{-7}\ \mathrm{cm^2}.
\]

Hence

\[
W=3.32\times10^{-4}\ \mathrm{cm}\approx3.3\ \mathrm{\mu m}.
\]

The peak field is

\[
F_{\max}=\frac{2\times100\ \mathrm{V}}{3.32\times10^{-4}\ \mathrm{cm}}
\approx0.60\ \mathrm{MV/cm}.
\]

The depleted layer holds \(N_DW=3.3\times10^{12}\) ionized donors per square centimetre of junction.

### What sets the width

A wider layer contains more charge, which raises the field, and the field also extends over a longer distance. Both effects are proportional to \(W\), so the voltage grows as \(W^2\) and the width only as \(\sqrt V\). At fixed doping, four times the drop doubles both \(W\) and \(F_{\max}\). At fixed voltage, four times the donor density halves \(W\) and doubles \(F_{\max}\), because \(F_{\max}=2V/W\).

The 100 V is the total drop, which is the sum of the built-in potential and the reverse bias. With a rough built-in potential of 1.6 V, the bias at the terminals is 98.4 V. This value is uncertain by a few tenths of a volt; the interface gap of 2.0 eV and the NiO doping used below would imply about 1.8 V. If the 100 V were the bias instead, the total would be 101.6 V and the width 3.35 µm, larger by 0.8 %. The distinction matters little here, but it matters much when the bias is itself only a volt or two.

### If the layer is too thin

The formula for \(W\) requires enough Ga2O3 to accommodate the depleted region. Suppose that the layer has a thickness \(d<W\) and rests on a very heavily doped n-type substrate, which supplies the remaining positive charge with negligible potential drop of its own. The field still falls with the slope \(-qN_D/\varepsilon\), but it no longer reaches zero inside the layer:

\[
F(x)=F_{\max}-\frac{qN_D}{\varepsilon}x .
\]

Its area is now

\[
V=\int_0^d F(x)\,dx=F_{\max}d-\frac{qN_Dd^2}{2\varepsilon},
\]

and solving for the peak field gives

\[
F_{\max}=\frac{V}{d}+\frac{qN_Dd}{2\varepsilon}.
\]

For \(d=W\) each term equals \(V/W\), and the earlier value \(2V/W\) returns. For a layer much thinner than \(W\) the first term dominates and the field is nearly uniform, as in a parallel-plate capacitor. The neglected drop in the substrate is about \(\varepsilon F(d)^2/(2qN_{\rm sub})\), with \(N_{\rm sub}\) the substrate doping, and it grows quickly as the layer thins. For \(N_{\rm sub}=5\times10^{18}\ \mathrm{cm^{-3}}\) it is about 0.5 V at \(d=1\) µm but about 5 V at \(d=0.3\) µm, where the formula overestimates the peak field by about 6 %.

### Comparison with real diodes

A donor density near \(10^{16}\ \mathrm{cm^{-3}}\) and a drift layer several micrometres thick are typical of Ga2O3 power diodes, so the example lies in the practical range. The crystal's permittivity depends on direction, and roughly 10 to 12 covers the range. What counts in a planar junction is the value along the normal to the film. With 12 instead of 10, and the doping and voltage unchanged, the width becomes 3.64 µm, larger by 9.5 %. This is the largest shift of \(W\) among those computed here. Real layers may also contain deep levels and compensating acceptors. If the compensating acceptors are uniformly distributed and fully charged, \(N_D\) must be replaced by the net density, donors minus acceptors. A net density lower by a small fraction then widens the layer by half that fraction, since \(W\propto N_D^{-1/2}\).

For ideal Ga2O3 a breakdown field of roughly 8 MV/cm is often assumed. This is an estimate, and it is 13 times the peak field found here. The comparison concerns a plane junction and is not a voltage rating for a device: at the rim of a contact the field lines crowd together, and defects can start a failure at a lower average field. Neither effect is in the model.

Direct tunnelling can also be sized. Take a rough energy gap of \(B_0=2.0\) eV between the valence edge of the NiO and the conduction edge of the Ga2O3 at the interface. An electron leaving the NiO valence edge then meets the barrier

\[
B(x)=B_0-q\,[V-\psi(x)],
\]

because the conduction edge falls as one moves into the Ga2O3. The barrier ends at \(x_t\), where \(V-\psi(x_t)=2.0\) V. Inserting the parabola for \(\psi\),

\[
\left(1-\frac{x_t}{W}\right)^2=1-\frac{2.0}{100},
\qquad
x_t=W\left(1-\sqrt{0.98}\right)=33\ \mathrm{nm}.
\]

In the WKB approximation the tunnelling probability is roughly \(e^{-S}\), with

\[
S=\frac{2}{\hbar}\int_0^{x_t}\sqrt{2mB(x)}\,dx .
\]

For an effective mass \(m\) of 0.28 electron masses, numerical integration gives \(S=171\), a probability of order \(10^{-74}\). This exponent is only indicative. The band-edge mass overstates the decay rate deep in the gap: multiplying \(B\) under the root by \(1-B/E_g\), a two-band form with \(E_g\approx4.8\) eV, lowers \(S\) to about 147, and \(S\) also varies roughly as \(B_0^{3/2}\). Even with \(B_0=1.6\) eV it stays above 100, so direct tunnelling is negligible at this field. This says nothing about leakage through traps, where an electron crosses in several shorter steps.

## Variation 1: NiO of finite doping

**Question.** The NiO has \(N_A=10^{19}\ \mathrm{cm^{-3}}\) acceptors and a relative permittivity of 12, both rough values. How much of the 100 V does it take? What changes if the interface also carries a positive sheet charge of \(N_s=3\times10^{12}\) elementary charges per square centimetre?

**Solution.** Label the permittivities \(\varepsilon_n\) for Ga2O3 and \(\varepsilon_p\) for NiO, and let \(x_p\) be the depleted thickness of the NiO. Without sheet charge, neutrality of the whole junction requires

\[
N_Ax_p=N_DW .
\]

The triangle argument applies on each side, so the two drops are

\[
V_n=\frac{qN_DW^2}{2\varepsilon_n},
\qquad
V_p=\frac{qN_Ax_p^2}{2\varepsilon_p}
=\frac{qN_D^2W^2}{2\varepsilon_pN_A},
\]

where the last form uses \(x_p=N_DW/N_A\). Their ratio is

\[
r=\frac{V_p}{V_n}=\frac{\varepsilon_nN_D}{\varepsilon_pN_A}
=\frac{10\times10^{16}}{12\times10^{19}}=8.3\times10^{-4}.
\]

The total is \(V=V_n+V_p=V_n(1+r)\). Inserting \(V_n\) and solving for the width gives

\[
W=\sqrt{\frac{2\varepsilon_nV}{qN_D(1+r)}} .
\]

The NiO takes \(Vr/(1+r)=0.083\) V and is depleted over 3.3 nm. Relative to the one-sided result, \(W\) shrinks by 0.04 %. The junction is one-sided because \(r\ll1\), and that is the precise meaning of "heavily doped" here. In the opposite limit, \(r\gg1\), most of the voltage would lie in the NiO and the one-sided formula would greatly overestimate \(W\).

The drop of 0.083 V is only about three times the thermal voltage at 300 K, so a sharp depletion edge is a crude picture inside the NiO. Letting the hole density fall gradually, by the argument of Variation 2 applied to the NiO, adds about one thermal voltage: the drop becomes about 0.11 V and \(W\) shrinks by about 0.05 %. This still assumes shallow, fully ionized acceptors. Acceptors lying a few tenths of an electronvolt above the valence edge would raise the drop to a few tenths of a volt. In each case the NiO takes well under one percent of the total voltage, so the junction stays one-sided.

With the positive sheet charge, the acceptors must balance the sheet as well as the donors:

\[
N_Ax_p=N_DW+N_s .
\]

The sum of the two drops is then

\[
V=\frac{qN_DW^2}{2\varepsilon_n}
+\frac{q(N_DW+N_s)^2}{2\varepsilon_pN_A}.
\]

Solving this for \(W\) gives a drop of 0.30 V in the NiO and a width smaller by 0.15 % than the one-sided value. These are sharp-edge figures; mobile holes again add about one thermal voltage to the drop. The peak field in the NiO responds much more strongly. It is \(q(N_DW+N_s)/\varepsilon_p\), and it rises from 0.50 to 0.95 MV/cm. An interface charge of this size is therefore almost invisible in the depletion width, yet it nearly doubles the field in the NiO.

## Variation 2: electrons do not stop at a sharp edge

**Question.** At 300 K the electron density falls gradually at the edge of the depleted region. By how much does this change the width?

**Solution.** The thermal voltage is \(V_t=k_BT/q=0.02585\) V. The donor density is only \(2.7\times10^{-3}\) of the effective density of states of the conduction band, so Boltzmann statistics apply. Assume that the electrons remain in equilibrium with the neutral bulk, and neglect the holes, which the reverse bias draws into the NiO. Then the electron density is \(N_De^{-\psi/V_t}\), and Poisson's equation reads

\[
\frac{d^2\psi}{dx^2}=\frac{qN_D}{\varepsilon}\left(1-e^{-\psi/V_t}\right).
\]

The sign on the right is positive because \(\psi\) is the bulk potential minus the local one. Multiply both sides by \(d\psi/dx\). Each side becomes a derivative:

\[
\frac{d}{dx}\left[\frac12\left(\frac{d\psi}{dx}\right)^2\right]
=\frac{qN_D}{\varepsilon}\frac{d}{dx}\left[\psi+V_te^{-\psi/V_t}\right].
\]

In the bulk \(\psi\) and its slope vanish, and the last bracket equals \(V_t\). At the interface \(\psi=V\) and \(d\psi/dx=-F_{\max}\). Integrating between these points gives

\[
F_{\max}^2=\frac{2qN_D}{\varepsilon}\left(V-V_t+V_te^{-V/V_t}\right).
\]

Without a sharp edge the width needs a definition. Let \(W_e\) be the number of missing electrons per unit area divided by \(N_D\). By Poisson's equation,

\[
W_e=\int_0^\infty\left(1-e^{-\psi/V_t}\right)dx
=\frac{\varepsilon}{qN_D}\int_0^\infty\frac{d^2\psi}{dx^2}\,dx
=\frac{\varepsilon F_{\max}}{qN_D}.
\]

The last step holds because the slope rises from \(-F_{\max}\) at the interface to zero in the bulk. Inserting \(F_{\max}\), and dropping the exponential because \(V\gg V_t\), gives

\[
W_e\simeq\sqrt{\frac{2\varepsilon(V-V_t)}{qN_D}},
\qquad
\frac{W}{W_e}\simeq\left(1-\frac{V_t}{V}\right)^{-1/2}\simeq1+\frac{V_t}{2V}.
\]

The sharp-edge width is too large by \(0.02585/200\), or 0.013 %. Direct numerical integration of Poisson's equation from the bulk to the interface, for the same doping and voltage, finds the same difference. It also leaves 25.01 V at the distance \(W/2\), against 25 V from the parabola.

The edge itself is not thin on the atomic scale. The electron density climbs from 10 to 90 % of its bulk value over 130 nm, a few times the Debye length

\[
L_D=\sqrt{\frac{\varepsilon V_t}{qN_D}}=38\ \mathrm{nm}.
\]

The width hardly changes because the electrons that spill into the region \(x<W\) are almost balanced by those missing beyond it. At 500 K, with all else fixed, \(W_e\) still rounds to 3.32 µm. The correction becomes important when the total drop is no longer large compared with \(V_t\), as under strong forward bias. There the neglect of holes and of current also becomes doubtful, so the corrected formula should not be carried into that range without a fresh calculation.

The numerical output lists the main values used above.

## Table of computed values

```
GIVEN
donor density: 1.0e+16 cm^-3
relative permittivity of Ga2O3: 10
total potential drop: 100 V
elementary charge: 1.6022e-19 C
vacuum permittivity: 8.8542e-14 F/cm
RESULT
permittivity of Ga2O3: 8.8542e-13 F/cm
2 eps V: 1.7708e-10 C/cm
q N_D: 1.6022e-03 C/cm^3
W squared: 1.1053e-07 cm^2
W: 3.3246e-04 cm = 3.325 um
donor sheet density N_D W: 3.325e+12 cm^-2
peak field 2V/W: 0.602 MV/cm
POISSON EQUATION WITH MOBILE ELECTRONS
thermal voltage at 300 K: 0.02585 V
width from missing electrons: 3.3241 um
sharp-edge W is larger by: 0.0129 %
peak field: 0.6015 MV/cm
potential left at W/2: 25.01 V
Debye length: 37.8 nm
edge, 10 to 90 % electrons: 130 nm
width at 500 K: 3.3238 um
FINITE NiO DOPING (rough inputs)
acceptor density: 1.0e+19 cm^-3
relative permittivity of NiO: 12
ratio r: 8.33e-04
depleted NiO: 3.32 nm
drop in NiO: 0.083 V
field in NiO: 0.50 MV/cm
change of W: -0.042 %
added interface charge: 3.0e+12 cm^-2
then drop in NiO: 0.30 V
then field in NiO: 0.95 MV/cm
then change of W: -0.15 %
OTHER NEGLECTED EFFECTS (rough inputs)
permittivity along another axis: 12
W along that axis: 3.64 um
change of W: 9.5 %
built-in potential: 1.6 V
reverse bias for the given drop: 98.4 V
W if 100 V were the bias: 3.351 um
change of W: 0.80 %
electron mass: 0.28 m_e
effective density of states: 3.72e+18 cm^-3
N_D over density of states: 2.7e-03
assumed breakdown field: 8 MV/cm
breakdown over peak field: 13.3
interface gap: 2.0 eV
tunnelling distance: 33.4 nm
WKB exponent: 171
log10 of tunnelling probability: -74
```
